\section*{Born Scattering Rate and Mobility from Uncorrelated Alloy Disorder, part 2}

We seek the electron mobility limited by alloy disorder, its corrections, and its size beside other scattering. Derivations use Hartree atomic units, $\hbar=e=m_e=1$, so the effective mass $m$ is in electron masses; $k_B$ is the Boltzmann constant and $T$ the temperature.

A crystal of volume $\mathcal V=N\Omega$ has $N$ sites of volume $\Omega$. Each holds species B with independent probability $x$, otherwise A. The species differ only in site energy, by $\Delta U=U_B-U_A$. The mean site energy gives the periodic virtual crystal, with Bloch states $|\mathbf k\rangle$ and band energies $E_{\mathbf k}$. The disorder $V$ consists of the independent deviations $v_i=\Delta U(c_i-x)$, where $c_i$ is 1 for B and 0 for A; $\langle v_i\rangle=0$ and $\langle v_i^2\rangle=x(1-x)(\Delta U)^2$, with $\langle\cdots\rangle$ the average over occupations.

The density of states $g(E)$ is per volume and for one spin. $E$ is counted from the band edge, in the alloy from the edge as shifted by second-order disorder. With
\begin{equation}
M=x(1-x)\Omega(\Delta U)^2 .
\label{eq:M}
\end{equation}
the mean squared matrix element is $\langle|V_{\mathbf k'\mathbf k}|^2\rangle=M/\mathcal V$. The golden rule
\begin{equation}
\frac1\tau=2\pi\sum_{\mathbf k'}
\left\langle|V_{\mathbf k'\mathbf k}|^2\right\rangle
\delta(E_{\mathbf k'}-E_{\mathbf k}),
\label{eq:golden}
\end{equation}
then gives the Born rate $1/\tau=2\pi Mg(E)$ for loss from a Bloch state.

Remark 3 treats correlated disorder: sites form neighbour pairs separated by $\mathbf d$, both of one species, with different pairs independent. With $\mathbf q=\mathbf k-\mathbf k'$,
\begin{equation}
\left\langle|V_{\mathbf k'\mathbf k}|^2\right\rangle_{\rm pairs}
=\frac{x(1-x)(\Delta U)^2}{N}\left[1+\cos(\mathbf q\cdot\mathbf d)\right].
\label{eq:pairs}
\end{equation}
This nearly doubles the rate for long waves. The computed values list its test at $\mathbf q\cdot\mathbf d=30^\circ$.

They also list a lattice test of the Born rate, made by propagating waves on $40^3$ cubic sites with band energy $-2(\cos k_x+\cos k_y+\cos k_z)$, in units of the hopping energy and lattice constant. There $E$ is this band energy itself, and $g$ is per site.

\subsection{Lemma 4: lifetime and momentum relaxation}

In a band with $E_{-\mathbf k}=E_{\mathbf k}$, alloy scattering relaxes the current at the same rate $1/\tau$ at which it empties a Bloch state.

\textit{Proof.} Let $f_1(\mathbf k)$ be the part of the distribution that is odd in $\mathbf k$; it carries the current. Elastic scattering changes it by outflow and inflow:
\begin{equation}
\left.\frac{\partial f_1(\mathbf k)}{\partial t}\right|_{\rm coll}
=\frac{2\pi M}{\mathcal V}\sum_{\mathbf k'}
\delta(E_{\mathbf k'}-E_{\mathbf k})
\left[f_1(\mathbf k')-f_1(\mathbf k)\right].
\end{equation}
The inflow term vanishes, because $\mathbf k'$ and $-\mathbf k'$ have equal energy and opposite $f_1$. The outflow term is $-f_1/\tau$. $\square$

For a spherical band this says that the weight $1-\cos\theta$, with $\theta$ the scattering angle, averages to one. The reason is the constant matrix element; it fails for the ionized impurities treated below.

\subsection{Theorem 2: alloy-limited mobility}

Let the band be parabolic, $E=k^2/2m$, and let the electrons be nondegenerate. If alloy disorder is the only scattering mechanism and the field is weak, then
\begin{equation}
\boxed{\mu=\frac{4}{3\sqrt\pi}\,\frac{\tau(k_BT)}{m}
=\frac{2\sqrt{2\pi}}{3}\,
\frac{1}{x(1-x)\,\Omega(\Delta U)^2\,m^{5/2}\sqrt{k_BT}}} .
\label{eq:mobility}
\end{equation}

\textit{Proof.} The density of states comes first. A sphere of radius $k=\sqrt{2mE}$ contains $k^3/(6\pi^2)$ states per volume and spin. Its energy derivative is
\begin{equation}
g(E)=\frac{d}{dE}\frac{(2mE)^{3/2}}{6\pi^2}
=\frac{(2m)^{3/2}\sqrt E}{4\pi^2}
=\frac{m^{3/2}\sqrt{2E}}{2\pi^2}=\frac{mk}{2\pi^2}.
\label{eq:parabolic}
\end{equation}
Hence $\tau(E)=\tau(k_BT)\,(E/k_BT)^{-1/2}$: faster electrons find more final states.

In a weak force $\mathbf F$ the steady Boltzmann equation reads $\mathbf F\cdot\nabla_{\mathbf k}f_0=-f_1/\tau$, with $f_0\propto e^{-E/k_BT}$. Since $\nabla_{\mathbf k}f_0=-\mathbf v f_0/k_BT$, where $\mathbf v=\nabla_{\mathbf k}E$,
\begin{equation}
f_1=\frac{\tau\,\mathbf F\cdot\mathbf v}{k_BT}\,f_0 .
\end{equation}
The drift velocity is the average of $\mathbf v$ with $f_1$, divided by the number of electrons. In an isotropic band the component of $\mathbf v$ along the force has mean square $v^2/3$. The mobility is the drift speed per field, so
\begin{equation}
\mu=\frac1{3k_BT}\,
\frac{\int g\,v^2\,\tau\,e^{-E/k_BT}\,dE}{\int g\,e^{-E/k_BT}\,dE}.
\label{eq:transport}
\end{equation}
Insert $v^2=2E/m$, $g\propto\sqrt E$ and the energy dependence of $\tau$, and set $u=E/k_BT$:
\begin{equation}
\mu=\frac{2\tau(k_BT)}{3m}\,
\frac{\int_0^\infty u\,e^{-u}du}{\int_0^\infty u^{1/2}e^{-u}du}
=\frac{2\tau(k_BT)}{3m}\,\frac{1}{\sqrt\pi/2}
=\frac{4\tau(k_BT)}{3\sqrt\pi\,m}.
\end{equation}
From $1/\tau=2\pi Mg$ and Eq.~\eqref{eq:parabolic},
\begin{equation}
\tau(k_BT)=\frac{\pi}{M\,m^{3/2}\sqrt{2k_BT}} .
\end{equation}
Substitution, with $4\sqrt\pi/(3\sqrt2)=2\sqrt{2\pi}/3$, gives Eq.~\eqref{eq:mobility}. $\square$

Of the power $m^{-5/2}$, a factor $m^{-3/2}$ comes from the density of final states and $m^{-1}$ from inertia. Light electrons are therefore weakly affected by alloy disorder. The growth as $T^{-1/2}$ on cooling ends when the electrons become degenerate.

\subsection{Remark 5: a nonparabolic band}

Since $g\tau=1/(2\pi M)$, the density of states cancels from the numerator of Eq.~\eqref{eq:transport} for any isotropic dispersion. For the band $E(1+aE)=k^2/2m$, differentiation gives $(1+2aE)\,v=k/m$, and therefore
\begin{equation}
v^2=\frac{2E(1+aE)}{m(1+2aE)^2},\qquad
g=\frac{k^2}{2\pi^2v}=\frac{mk(1+2aE)}{2\pi^2}.
\end{equation}
For $a>0$ the speed at given energy falls and the density of states rises. The first effect lowers the numerator of Eq.~\eqref{eq:transport}, the second raises the denominator, and both reduce the mobility. The accompanying change of the Bloch functions, which alters the matrix element, is left out.

\subsection{Proposition: the first correction to Born}

To first order in $\Delta U$, the relative change of the alloy rate is
\begin{equation}
\frac{\delta(1/\tau)}{1/\tau}=2(1-2x)\,\Delta U\,{\rm Re}\,G_{00}(E),
\quad
G_{00}(E)=\frac1N\sum_{\mathbf k}\frac1{E-E_{\mathbf k}+i0^+}.
\label{eq:third}
\end{equation}

\textit{Proof.} The next term of the scattering amplitude is $VGV$, where $G$ is the virtual-crystal propagator. It interferes with $V$ and gives averages of three site energies, $\langle v_iv_jv_l\rangle$. Unless all three sites coincide, at least one factor stands alone on its site and averages to zero. Only repeated scattering at a single site is left, for which $v$ is replaced by $v+v^2G_{00}$. To third order its squared modulus is $v^2+2v^3\,{\rm Re}\,G_{00}$. The third moment is
\begin{align}
\langle v^3\rangle&=(\Delta U)^3\left[x(1-x)^3-(1-x)x^3\right]\notag\\
&=(\Delta U)^3x(1-x)\left[(1-x)^2-x^2\right]
=(\Delta U)^3x(1-x)(1-2x).
\end{align}
Division by $\langle v^2\rangle=x(1-x)(\Delta U)^2$ gives Eq.~\eqref{eq:third}. $\square$

At the lower band edge ${\rm Re}\,G_{00}=-1/W$, where $W$ is the harmonic mean of the band energies above the edge. Minority atoms with $\Delta U>0$ then scatter less than the Born formula says, and those with $\Delta U<0$ scatter more.

The proposition was tested with a self-consistent single-site solution for a semicircular band of half-width 1, at $x=0.2$, $E=-0.5$ and $\Delta U=\pm0.02$. Half the difference of the two rates, relative to their mean, was $-0.02399$; the formula gives $-0.02400$.

\subsection{Competing scattering}

Let another mechanism have mean squared element $B(q)/\mathcal V$, and let the final wave number be $k_f$. Replacing the sum in the golden rule by an integral gives
\begin{equation}
\frac1{\tau_B}=2\pi\int\frac{d^3k'}{(2\pi)^3}\,B\,w\,
\delta\!\left(\frac{k'^2-k_f^2}{2m}\right)
=\frac{mk_f}{2\pi}\int_{-1}^{1}B(q)\,w\,dc ,
\label{eq:angular}
\end{equation}
where $c=\cos\theta$ and $q^2=k^2+k_f^2-2kk_fc$. The weight $w$ is 1 for loss from a state and, in elastic scattering ($k_f=k$), $1-c$ for relaxation of momentum.

\textit{Polar optical phonons.} A charge density $\rho_{\mathbf q}$ coupled with strength $M_q$ to an oscillator of frequency $\omega$ lowers the energy by $|M_q|^2|\rho_{\mathbf q}|^2/\omega$. Between two static charges this is an interaction with Fourier component $-2|M_q|^2/\omega$. It must equal the lattice part of the screened Coulomb interaction, $-4\pi\kappa/q^2$, with $\kappa=1/\varepsilon_\infty-1/\varepsilon_0$ formed from the high-frequency and static permittivities. Hence $|M_q|^2=2\pi\omega\kappa/q^2$. Absorption multiplies this by the phonon number $n_\omega=(e^{\omega/k_BT}-1)^{-1}$. With $k_f^2=k^2+2m\omega$ and $w=1$, Eq.~\eqref{eq:angular} gives
\begin{equation}
\frac1{\tau_{\rm op}}=\frac{m\omega\kappa n_\omega}{k}
\ln\frac{k_f+k}{k_f-k}.
\end{equation}

\textit{Ionized donors.} For $n$ uncorrelated donors per volume and as many electrons, $B=n[4\pi/\varepsilon_0(q^2+q_s^2)]^2$. The screening constant $q_s^2=4\pi n/(\varepsilon_0k_BT)$ follows from the linear response $n\phi/k_BT$ of a nondegenerate gas to a potential $\phi$. With $k_f=k$, $w=1-c$ and $s=2k^2(1-c)$, the integral over $s/(s+q_s^2)^2$ gives
\begin{equation}
\frac1{\tau_{\rm ion}}=\frac{2\pi nm}{\varepsilon_0^2k^3}
\left[\ln(1+b)-\frac b{1+b}\right],\qquad b=\frac{4k^2}{q_s^2}.
\end{equation}

\textit{Acoustic phonons.} A strain $s$ shifts the band edge by $Ds$ and costs the energy density $Cs^2/2$, with deformation potential $D$ and stiffness $C$. Classical equipartition gives $\langle|s_{\mathbf q}|^2\rangle=k_BT/(C\mathcal V)$, hence $B=D^2k_BT/C$. This is constant like $M$, so $1/\tau_{\rm ac}=2\pi(D^2k_BT/C)\,g$.

\subsection{Worked example: a cooled InSb-based layer}

Consider lightly doped n-type InSb at 77 K in which one fifth of the indium is replaced by gallium. The parameters are rough, rounded values: $m=0.02$, lattice constant $a=0.64$ nm, $\Delta U=0.5$ eV, gap 0.3 eV, and $10^{14}$ cm$^{-3}$ electrons and ionized donors. The zincblende cube holds four cation sites, so
\begin{equation}
\Omega=\frac{a^3}{4}=0.0655\ {\rm nm^3},\qquad
M=0.16\times0.0655\times0.5^2=2.62\times10^{-3}\ {\rm eV^2\,nm^3}.
\end{equation}
At $E=k_BT=6.64$ meV the one-spin density of states is $7.8\times10^{-4}$ eV$^{-1}$nm$^{-3}$. With $\hbar=6.58\times10^{-4}$ eV\,ps,
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\,(2.62\times10^{-3})(7.8\times10^{-4})\ {\rm eV}
\simeq0.020\ {\rm ps^{-1}},\qquad \tau\simeq51\ {\rm ps}.
\end{equation}
The thermal factor $4/(3\sqrt\pi)=0.752$ gives
\begin{equation}
\mu=0.752\,\frac{e\tau}{0.02\,m_e}\simeq3.4\times10^6\ {\rm cm^2/Vs}
=340\ {\rm m^2/Vs}.
\end{equation}
The level width $\hbar/\tau$ is 0.2\% of $E$, so a Bloch state at this energy is well defined.

The competing rates use $\varepsilon_0=17$, an assumed difference $\varepsilon_0-\varepsilon_\infty=1.5$, an optical phonon of 24 meV, $D=7$ eV and $C=70$ GPa, again rough values. The optical rate is nearly proportional to the assumed difference and is no better known than it. At $E=k_BT$ they are 0.037 ps$^{-1}$ for optical phonon absorption, 0.050 ps$^{-1}$ for donors and 0.006 ps$^{-1}$ for acoustic phonons. Alloy disorder supplies about 17\% of the sum, 0.113 ps$^{-1}$. The optical rate counts losses from a state, not momentum relaxation, so this sum compares strengths and is not itself a transport rate.

The assumptions behind the alloy mobility can be sized separately:
\begin{itemize}
\item With $a$ in Remark 5 set to the inverse gap, nonparabolicity lowers the mobility by 18\% if the matrix element is held fixed. The neglected change of the Bloch functions is of the same order: if the disorder acts only on the s-like part, of weight $(1+aE)/(1+2aE)$, the reduction is about 12\%.
\item For $\Delta U>0$ and a rough $W=3$ eV, the third-order correction is $-2(0.6)(0.5)/3=-20\%$ of the alloy rate. This $W$ is assumed and is not fixed by the other parameters. The band of Remark 5 filled over a sphere of zone volume gives 4.7 eV ($-13\%$), and a nearest-neighbour fcc band of mass 0.02 gives about 42 eV ($-1.4\%$). With $W=3$ eV the band edge also shifts by $-x(1-x)(\Delta U)^2/W\simeq-13$ meV, twice $k_BT$, so $E$ must be counted from the shifted edge.
\item The electron density is 1\% of the effective band density $2(mk_BT/2\pi)^{3/2}$, so degeneracy is slight.
\item The product of thermal wave number and lattice constant is 0.038. If all gallium sat in the equal neighbour pairs of Remark 3, the alloy rate would therefore nearly double.
\item Electrons above 24 meV, which can emit optical phonons, carry 12\% of the weight in the alloy transport integral.
\item At about 10 V/cm the alloy-limited drift speed would equal the speed at $E=k_BT$, $3.4\times10^7$ cm/s. The weak-field result requires much smaller fields.
\end{itemize}

The alloy-limited mobility of $3.4\times10^6$ cm$^2$/Vs is far above what should be expected of such a layer, because real layers break the assumption that alloy disorder acts alone. If the four rates had the same energy dependence and each optical absorption counted as a full loss of momentum, the mobility would fall by the factor $0.1127/0.01964\simeq5.7$, to about $6\times10^5$ cm$^2$/Vs. This is a crude estimate. The linearized Boltzmann equation with the same parameters, keeping the energy dependences, phonon emission and in-scattering, gives about $8\times10^5$ cm$^2$/Vs, and about $1.2\times10^6$ cm$^2$/Vs without alloy disorder. The alloy thus supplies about a third of $1/\mu$, more than its share of the rates at $k_BT$. Both estimates omit surfaces, dislocations, strain and piezoelectric scattering; for a piezoelectric constant near 0.07 C/m$^2$ the last is about as strong as the acoustic rate above. The rough input $\Delta U$ enters squared: with all else fixed, 0.4 eV instead of 0.5 eV would raise the alloy-limited mobility by the factor $(0.5/0.4)^2\simeq1.6$. At $E=k_BT$ the donors scatter more than the alloy disorder does. Except very close to the band edge, the donor rate falls with energy, while the alloy rate grows, so this order at one energy does not decide which of the two limits the mobility more. The alloy rate is the larger above about $1.7\,k_BT$. Equation~\eqref{eq:transport} with the donor rate alone gives $6.5\times10^6$ cm$^2$/Vs, so with these parameters alloy disorder limits the mobility more than the donors do. The remaining digits are in the numerical output below.

\section*{Computed values}
\begin{verbatim}
LATTICE TEST (energies in hopping units, rates in same unit)
x=0.5 DeltaU=0.4 E=0.0 g=0.1421: propagated 0.03627, Born 0.03572
x=0.1 DeltaU=0.4 E=0.0 g=0.1421: propagated 0.01277, Born 0.01286
x=0.5 DeltaU=0.2 E=0.0 g=0.1421: propagated 0.00898, Born 0.00893
x=0.5 DeltaU=0.4 E=-4.0 g=0.0485: propagated 0.01195, Born 0.01218
Paired/independent |V|^2 at q = 30 degrees: 1.866
Third-order test: CPA -0.02399, formula -0.02400
INPUTS (rough, rounded)
Gallium fraction x: 0.20; x(1-x): 0.16
Effective mass: 0.020 electron masses
Temperature: 77 K
Lattice constant: 0.64 nm
DeltaU: 0.50 eV; gap: 0.30 eV
Electron and donor density: 1.0e+14 cm^-3
Permittivity static, high-frequency: 17.0, 15.5
Optical phonon energy: 24.0 meV
Acoustic deformation potential: 7.0 eV
Elastic stiffness: 70 GPa
Sound speed: 3.6 km/s
Harmonic-mean band energy above edge: 3.0 eV
RESULTS AT E = kT
kT: 6.635 meV
Volume per cation site: 0.06554 nm^3
One-spin DOS: 0.00078 eV^-1 nm^-3
Alloy scattering rate: 0.01964 ps^-1
Alloy lifetime: 50.92 ps
Level width/E: 0.00195
Thermal average of tau / tau(kT): 0.7523
Alloy-limited mobility: 3.369e+06 cm^2/Vs
COMPETING AND NEGLECTED EFFECTS
Optical phonon absorption rate: 0.03700 ps^-1
Ionized impurity rate: 0.05045 ps^-1
Acoustic phonon rate: 0.00558 ps^-1
Sum of the four rates: 0.11266 ps^-1
Alloy share of the sum: 17.4 %
Nonparabolic/parabolic alloy mobility: 0.818
Density / effective band density: 0.0108
Third-order change of alloy rate: -20 %
Thermal k times lattice constant: 0.0378
Alloy transport weight above phonon energy: 12.4 %
Speed at E = kT: 3.42e+07 cm/s
Field where alloy-limited drift reaches that speed: 10.1 V/cm
\end{verbatim}
